# Detailed balance and the effective spin diffusion constant of a ferromagnet: a program that tests the result

```python
# Result under test: in a ferromagnet with spin channels up, down the splitting of
# the electrochemical potentials decays over l = sqrt(D tau), where
#   D = Du Dd (Nu + Nd) / (Nu Du + Nd Dd),   1/tau = 1/t_ud + 1/t_du,
# and detailed balance demands Nu/t_ud = Nd/t_du.
# N: density of states per spin [1/(eV nm^3)], D: diffusion constant [nm^2/ps],
# t_ud, t_du: spin-flip times out of up and out of down [ps]. Arrays are (up, down).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit
from scipy.sparse import diags, bmat, identity
from scipy.sparse.linalg import spsolve

e = const.e
COULOMB = e / const.epsilon_0 * 1e9          # e^2/eps0 in eV nm


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def derived_result(N, D, t_ud):
    """Closed formulas: tau, effective D, decay length."""
    t_du = t_ud * N[1] / N[0]
    tau = 1 / (1 / t_ud + 1 / t_du)
    D_eff = D[0] * D[1] * N.sum() / (N @ D)
    return t_du, tau, D_eff, np.sqrt(D_eff * tau)


def mode_rates(q, N, D, t_ud, coulomb=COULOMB, exchange=0.0):
    """Decay rates [1/ps] of density waves; neutrality is not assumed."""
    stiffness = (np.diag(1 / N) + coulomb / q**2 * np.ones((2, 2))
                 + exchange / 2 * np.array([[-1, 1], [1, -1]]))
    gamma = N[0] / t_ud
    transport = np.diag(N * D) * q**2 + gamma * np.array([[1, -1], [-1, 1]])
    return np.sort(np.linalg.eigvals(transport @ stiffness).real)


def boltzmann_length(N, D, t_ud, speed, guess):
    """Decay length from the two-channel Boltzmann equation, isotropic scattering."""
    flip = np.array([t_ud, t_ud * N[1] / N[0]])
    path = 3 * D / speed
    life = path / speed                       # all scattering, flips included
    keep = 1 / life - 1 / flip                # spin-conserving rate
    assert np.all(keep > 0)
    cosines, weights = np.polynomial.legendre.leggauss(40)

    def determinant(k):
        mean = np.array([weights @ (1 / (1 - k * p * cosines)) / 2 for p in path])
        a = 1 / (life * mean) - keep
        return (a[0] * a[1] - 1 / (flip[0] * flip[1])) / k**2

    return 1 / brentq(determinant, 0.3 / guess, 1.5 / guess, xtol=1e-15, rtol=1e-13)


# ---------- inputs: rough typical values for a polycrystalline cobalt wire ----------
N = np.array([15.0, 65.0])
resistivity = 160e-9                          # ohm m
beta = 0.4                                    # (sigma_up - sigma_down)/sigma
t_ud = 2.5                                    # ps
speed = np.array([600.0, 250.0])              # nm/ps
current = 1e11                                # A/m^2
temperature = 300.0                           # K
dos_scale = 0.5                               # eV, scale on which N(E) varies
stoner = 1.0                                  # eV per atom
atom_volume = 0.011                           # nm^3
anisotropy = 1.8                              # basal/axial conductivity, single crystal
magnon = 0.03                                 # eV

sigma = np.array([1 + beta, 1 - beta]) / (2 * resistivity)
D = sigma / (e * N * 1e27) * 1e6              # nm^2/ps
t_du, tau, D_eff, length = derived_result(N, D, t_ud)
kT = const.k * temperature / e

# ---------- detailed balance from golden-rule flows ----------
energy = np.linspace(-1.5, 1.5, 60001)
step = energy[1] - energy[0]


def magnon_flows(split):
    """up -> down absorbs a magnon, down -> up emits one (common prefactor dropped)."""
    bose = 1 / np.expm1(magnon / kT)
    up = expit(-(energy - split) / kT)
    down = expit(-(energy + magnon) / kT)
    return (bose * np.sum(up * (1 - down)) * step,
            (bose + 1) * np.sum(down * (1 - up)) * step)


out0, back0 = magnon_flows(0.0)
assert abs(out0 / back0 - 1) < 1e-9
small = 1e-5
out1, back1 = magnon_flows(small)
linear_ratio = (out1 - back1) / small / (out0 / kT)
assert abs(linear_ratio - 1) < 1e-3
out2, back2 = magnon_flows(0.01)
assert abs(out2 / back2 / np.exp(0.01 / kT) - 1) < 1e-8
fermi = expit(-energy / kT)
elastic_ratio = np.sum(fermi * (1 - fermi)) * step / kT
assert abs(elastic_ratio - 1) < 1e-8

# ---------- steady state: finite volumes for both channels ----------
cells, dx = 2000, 0.25                        # 500 nm
diagonal = np.full(cells, 2.0)
diagonal[0], diagonal[-1] = 1.0, 3.0          # given flux at left, mu = 0 at right
lap = diags([-np.ones(cells - 1), diagonal, -np.ones(cells - 1)], [-1, 0, 1]) / dx**2
gamma = N[0] / t_ud
one = identity(cells)
system = bmat([[N[0] * D[0] * lap + gamma * one, -gamma * one],
               [-gamma * one, N[1] * D[1] * lap + gamma * one]]).tocsc()
source = np.zeros(2 * cells)
source[0] = source[cells] = -current / e * 1e-30 / 2 / dx   # unpolarized face
mu = spsolve(system, source)
split = mu[:cells] - mu[cells:]
x = (np.arange(cells) + 0.5) * dx
window = (x > 40) & (x < 150)
length_fv = -1 / np.polyfit(x[window], np.log(split[window]), 1)[0]
split_fv = 1.5 * split[0] - 0.5 * split[1]
split_face = 2 * beta * resistivity * length * 1e-9 * current / (1 - beta**2)  # eV
assert abs(length_fv / length - 1) < 1e-3
assert abs(split_fv / split_face - 1) < 1e-3

# ---------- dynamics with the full Coulomb interaction ----------
cases = [(N, D, t_ud), (np.array([40.0, 10.0]), np.array([300.0, 900.0]), 0.5),
         (np.array([20.0, 30.0]), np.array([150.0, 2000.0]), 4.0)]
worst = 0.0
for n_case, d_case, t_case in cases:
    _, tau_case, D_case, _ = derived_result(n_case, d_case, t_case)
    for q in (0.03, 0.1):
        slow = mode_rates(q, n_case, d_case, t_case)[0]
        worst = max(worst, abs(slow / (D_case * q**2 + 1 / tau_case) - 1))
assert worst < 1e-4

q_small = 1e-4                                # uncharged particles: other constant
D_neutral = (mode_rates(q_small, N, D, t_ud, coulomb=0.0)[1] - 1 / tau) / q_small**2
D_neutral_formula = (N[1] * D[0] + N[0] * D[1]) / N.sum()
assert abs(D_neutral / D_neutral_formula - 1) < 1e-3
assert abs(D_neutral / D_eff - 1) > 0.1

# ---------- limits of the formula, from the dynamics ----------
D_bottle = np.array([1e5, 100.0])
r1, r2 = (mode_rates(q, N, D_bottle, t_ud)[0] for q in (0.03, 0.06))
D_bottle_found = (r2 - r1) / (0.06**2 - 0.03**2)
assert abs(D_bottle_found / (D_bottle[1] * N.sum() / N[0]) - 1) < 0.01

# ---------- neglected effects ----------
path = 3 * D / speed
length_b = boltzmann_length(N, D, t_ud, speed, length)
error_1 = length_b / length - 1
error_2 = boltzmann_length(N, D, t_ud, 2 * speed, length) / length - 1
error_10 = boltzmann_length(N, D, t_ud, 10 * speed, length) / length - 1
assert abs(error_10) < 2e-4
assert abs(error_1 / error_2 - 4) < 0.2

exchange = stoner * atom_volume               # eV nm^3
factor = 1 - 2 * exchange * N[0] * N[1] / N.sum()
s1, s2 = (mode_rates(q, N, D, t_ud, exchange=exchange)[0] for q in (0.03, 0.06))
D_exch = (s2 - s1) / (0.06**2 - 0.03**2)
tau_exch = 1 / (s1 - D_exch * 0.03**2)
length_exch = np.sqrt(D_exch * tau_exch)
assert abs(D_exch / (factor * D_eff) - 1) < 1e-3
assert abs(length_exch / length - 1) < 1e-3

screening = 1 / np.sqrt(COULOMB * N.sum())
thermal = np.sum(fermi * (1 - fermi) / kT * energy**2 / (2 * dos_scale**2)) * step
assert abs(thermal / (np.pi**2 / 6 * (kT / dos_scale)**2) - 1) < 1e-6
out3, back3 = magnon_flows(split_face)
nonlinear = (out3 - back3) / split_face / (out0 / kT) - 1

# ---------- printed numbers ----------
print("INPUTS (rough values, cobalt wire at room temperature)")
show("N_up", N[0], "states/(eV nm^3)")
show("N_down", N[1], "states/(eV nm^3)")
show("resistivity", resistivity * 1e8, "microohm cm")
show("conductivity asymmetry beta", beta)
show("flip time up to down", t_ud, "ps")
show("Fermi speed up", speed[0], "nm/ps")
show("Fermi speed down", speed[1], "nm/ps")
show("current density", current * 1e-10, "MA/cm^2")
show("temperature", temperature, "K")
show("energy scale of N(E)", dos_scale, "eV")
show("Stoner parameter", stoner, "eV per atom")
show("volume per atom", atom_volume, "nm^3")
show("single-crystal conductivity ratio", anisotropy)
show("magnon energy", magnon, "eV")
print("RESULTS")
show("D_up", D[0] / 100, "cm^2/s")
show("D_down", D[1] / 100, "cm^2/s")
show("flip time down to up", t_du, "ps")
show("spin relaxation time tau", tau, "ps")
show("effective D", D_eff / 100, "cm^2/s")
show("effective D in atomic units", D_eff * 1e-6 / (const.hbar / const.m_e), "hbar/m_e")
show("spin diffusion length l", length, "nm")
show("spin diffusion length l, converted", length * 10, "angstrom")
show("l from finite volumes", length_fv, "nm", ".5g")
show("splitting at face, formula", split_face * 1e3, "meV")
show("splitting at face, finite volumes", split_fv * 1e3, "meV")
show("D of uncharged spin mode", D_neutral / 100, "cm^2/s")
print("TESTS")
show("magnon flips: net rate/(flow*split/kT)", linear_ratio, "", ".6f")
show("elastic flips: flow integral/kT", elastic_ratio, "", ".6f")
show("relative error of slow-mode diffusion rate from assuming neutrality, worst case", worst, "", ".2e")
show("Boltzmann error ratio on doubling speeds", error_1 / error_2)
print("NEGLECTED EFFECTS")
show("mean free path up", path[0], "nm")
show("mean free path down", path[1], "nm")
show("l from Boltzmann equation", length_b, "nm", ".5g")
show("change of l by finite mean free path", 100 * error_1, "%", ".3g")
show("screening length", screening, "nm", ".3g")
show("thermal energy kT", kT, "eV")
show("thermal change of N", 100 * thermal, "%", ".3g")
show("nonlinearity of magnon flips at face", 100 * nonlinear, "%", ".2g")
show("exchange factor on D and 1/tau", factor, "", ".3g")
show("D with exchange feedback", D_exch / 100, "cm^2/s")
show("tau with exchange feedback", tau_exch, "ps")
show("l with exchange feedback", length_exch, "nm")
show("single crystal: l basal / l axial", np.sqrt(anisotropy), "", ".3g")
print("checks complete")
```

Running it gives:

```
INPUTS (rough values, cobalt wire at room temperature)
N_up: 15 states/(eV nm^3)
N_down: 65 states/(eV nm^3)
resistivity: 16 microohm cm
conductivity asymmetry beta: 0.4
flip time up to down: 2.5 ps
Fermi speed up: 600 nm/ps
Fermi speed down: 250 nm/ps
current density: 10 MA/cm^2
temperature: 300 K
energy scale of N(E): 0.5 eV
Stoner parameter: 1 eV per atom
volume per atom: 0.011 nm^3
single-crystal conductivity ratio: 1.8
magnon energy: 0.03 eV
RESULTS
D_up: 18.2 cm^2/s
D_down: 1.8 cm^2/s
flip time down to up: 10.83 ps
spin relaxation time tau: 2.031 ps
effective D: 6.722 cm^2/s
effective D in atomic units: 5.806 hbar/m_e
spin diffusion length l: 36.95 nm
spin diffusion length l, converted: 369.5 angstrom
l from finite volumes: 36.95 nm
splitting at face, formula: 0.5631 meV
splitting at face, finite volumes: 0.563 meV
D of uncharged spin mode: 15.13 cm^2/s
TESTS
magnon flips: net rate/(flow*split/kT): 0.999963
elastic flips: flow integral/kT: 1.000000
relative error of slow-mode diffusion rate from assuming neutrality, worst case: 1.19e-05
Boltzmann error ratio on doubling speeds: 4.039
NEGLECTED EFFECTS
mean free path up: 9.102 nm
mean free path down: 2.161 nm
l from Boltzmann equation: 37.053 nm
change of l by finite mean free path: 0.278 %
screening length: 0.0263 nm
thermal energy kT: 0.02585 eV
thermal change of N: 0.44 %
nonlinearity of magnon flips at face: -0.21 %
exchange factor on D and 1/tau: 0.732
D with exchange feedback: 4.919 cm^2/s
tau with exchange feedback: 2.775 ps
l with exchange feedback: 36.95 nm
single crystal: l basal / l axial: 1.34
checks complete
```
